**Similarity, scaling and their limits in stagnation-flow deposition**

The program tests the flow $u=rV(z)$, $w(z)$, $T(z)$, $Y(z)$ above a hot disk, where $u$ and $w$ are the radial and vertical velocities, $T$ is temperature, $Y$ the precursor mass fraction and $a$ the outer strain rate. It asserts symbolically that the viscous stress equations, written without bulk viscosity, reduce to this form, and compares the isothermal solution with independent shooting. Boundary-value solutions on a fixed domain give thickness exponents of −0.5000 in both strain rate and pressure, and a transport-limited flux exponent of 0.5000 in strain rate; a non-dilute mixture with net flow into the disk gives the same strain-rate exponents. Further assertions compare the wall flux with a quadrature, the residence time with parcel trajectories, and the central flux with a two-dimensional calculation for a finite disk. For the AlN example at 25 s⁻¹ the output shows a 1 % thermal height of 29.5 mm, a growth rate of 0.88 µm/h and a residence time of 20.9 ms. It also shows where the scaling fails: the exponent of the 1 % thermal height is −0.06 in a 2 cm gap, and the flux exponent is 0.17 for a slowly reacting surface. In that gap the thermal height lies close to the inlet and is pinned by the fixed inlet temperature; the precursor layer and the transport-limited flux still follow the root-strain laws approximately. The remaining lines size neglected effects, including buoyancy, collisions between aluminium-bearing molecules and the change that ammonia makes to the carrier's mean molar mass. The ammonia line leaves out its effect on diffusivity, viscosity and conductivity, which can reverse the sign of the growth change.

## Check in Python

```python
"""Axisymmetric stagnation flow onto a hot disk, with variable gas properties.

Result under test: u = r V(z), w(z), T(z), Y(z) solve the low-Mach equations,
deposition is radially uniform, and in an unbounded outer flow of strain rate a
all layer heights scale as a**(-1/2), transport-limited flux as a**(1/2).
State vector: M = rho*w, V, S = mu*V', T, Q = lambda*T', y = Y/Y_inlet,
J = upward diffusive flux of y.  Solver units are fixed by the reference case:
length sqrt(nu/a_ref), time 1/a_ref, density and viscosity of inlet hydrogen,
temperature of the inlet.  They do not change when the strain rate is varied.
"""
from types import SimpleNamespace
import numpy as np
import sympy as sp
import scipy.sparse as sparse
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve

# Rough, round parameters for AlN growth from trimethylaluminium (TMAl) in H2
pressure = 75 * const.torr
T_inlet, T_disk = 300.0, 1400.0
a_ref = 25.0
x_precursor = 1e-4
mass_H2, mass_NH3, mass_TMAl, mass_AlN = 2.016e-3, 17.03e-3, 72.09e-3, 40.99e-3
density_AlN = 3260.0
viscosity, conductivity = 8.9e-6, 0.18
diffusivity = 3.5e-5 * const.atm / pressure
soret_factor = 1.0
disk_radius, gap_height = 0.05, 0.10
x_ammonia = 0.02
collision_diameter = 0.6e-9

density_in = pressure * mass_H2 / (const.R * T_inlet)
nu_in = viscosity / density_in
length_unit = np.sqrt(nu_in / a_ref)
cp_H2 = 3.5 * const.R / mass_H2
cp_ratio = (20 * const.R / mass_TMAl) / cp_H2   # rough molar heat 20 R
prandtl = viscosity * cp_H2 / conductivity
schmidt = nu_in / diffusivity
hot = T_disk / T_inlet


def mass_fraction(x, carrier=1.0):
    return x * mass_TMAl / (x * mass_TMAl + (1 - x) * mass_H2 * carrier)


DEFAULT = dict(strain=1.0, wall=1.0, yinf=mass_fraction(x_precursor), press=1.0,
               soret=soret_factor, suction=0.0, resistance=0.0, carrier=1.0,
               diff=1.0, gap=False, length=16.0)


def gas(case, T, y):
    """Density and rho*D in solver units."""
    Y = y * case["yinf"]
    light_over_heavy = mass_H2 * case["carrier"] / mass_TMAl
    rho = case["press"] * case["carrier"] / T / (1 - Y + Y * light_over_heavy)
    gamma = rho * case["diff"] * np.abs(T)**1.75 / case["press"] / schmidt
    return rho, gamma


def solve_flow(case, z, guess, head_guess):
    """head = -Lambda; fixed by the outer flow, or an eigenvalue for a gap."""
    rho_in = gas(case, 1.0, 1.0)[0]
    outer_head = rho_in * case["strain"]**2
    cp_carrier = 1 / case["carrier"]

    def slopes(z, s, *p):
        M, V, S, T, Q, y, J = s
        rho, gamma = gas(case, T, y)
        Y = y * case["yinf"]
        head = p[0][0] if p else outer_head
        dV = S / np.abs(T)**0.7
        dT = Q / np.abs(T)**0.75
        dy = -J / gamma - case["soret"] * y * (1 - Y) * dT / T
        cp = (1 - Y) * cp_carrier + Y * cp_ratio
        dQ = prandtl * (M * cp + J * case["yinf"] * (cp_ratio - cp_carrier)) * dT
        return np.vstack([-2 * rho * V, dV, M * dV + rho * V**2 - head,
                          dT, dQ, dy, -M * dy])

    def boundary(lo, hi, *p):
        rho_wall = gas(case, lo[3], lo[5])[0]
        rows = [lo[0] - case["suction"] * case["yinf"] * lo[6], lo[1],
                lo[3] - case["wall"], rho_wall * lo[5] + case["resistance"] * lo[6],
                hi[3] - 1, hi[5] - 1]
        if case["gap"]:
            rows += [hi[1], hi[0] + rho_in * case["strain"] * case["length"]]
        else:
            rows += [hi[1] - case["strain"]]
        return np.array(rows)

    p0 = [head_guess] if case["gap"] else None
    out = solve_bvp(slopes, boundary, z, guess, p=p0, tol=1e-5, max_nodes=6000)
    assert out.status == 0, out.message
    head = out.p[0] if case["gap"] else outer_head
    return SimpleNamespace(case=case, sol=out.sol, head=head, wall=out.sol(0.0))


def mesh(case):
    return case["length"] * np.linspace(0, 1, 161)**1.3


def cold_start(**changes):
    case = {**DEFAULT, **changes}
    z = mesh(case)
    V = case["strain"] * (1 - np.exp(-1.3 * z))
    if case["gap"]:
        V = V * (1 - z / case["length"])
    M = -2 * cumulative_trapezoid(V, z, initial=0)
    one = np.ones_like(z)
    guess = np.vstack([M, V, np.gradient(V, z), one, 0 * z,
                       1 - np.exp(-z), -np.exp(-z) / schmidt])
    return solve_flow(case, z, guess, case["strain"]**2)


def advance(old, **changes):
    case = {**old.case, **changes}
    z = mesh(case)
    guess = old.sol(z)
    ratio = case["strain"] / old.case["strain"]
    guess[:2] *= ratio
    return solve_flow(case, z, guess, old.head * ratio**2)


def heat(flow):
    for wall in (1.7, 2.6, 3.6, hot):
        flow = advance(flow, wall=wall)
    return flow


def height(flow, kind):
    """Height where T excess is 1 % ('heat') or y is one half ('half')."""
    z = np.linspace(0, flow.case["length"], 16001)
    s = flow.sol(z)
    if kind == "heat":
        f, level = (flow.case["wall"] - s[3]) / (flow.case["wall"] - 1), 0.99
    else:
        f, level = s[5], 0.5
    i = int(np.argmax(f > level))
    return z[i-1] + (level - f[i-1]) / (f[i] - f[i-1]) * (z[i] - z[i-1])


def residence(flow):
    """Gas mass below the 1 % thermal height over the mass inflow through it."""
    h = height(flow, "heat")
    z = np.linspace(0, h, 4001)
    s = flow.sol(z)
    return trapezoid(gas(flow.case, s[3], s[5])[0], z) / abs(s[0, -1])


def growth(flow):
    """Film growth rate in micrometres per hour."""
    mass_flux = -flow.wall[6] * flow.case["yinf"] * viscosity / length_unit
    return mass_flux / mass_TMAl * mass_AlN / density_AlN * 3600e6


def spread(values):
    return np.ptp(values) / np.mean(values)


# --- Reduction of the stress equations without bulk viscosity, in Cartesian coordinates ---
X = sp.symbols("x y z")
g_sym = sp.symbols("g")
Vs, ws, rs, ms = [sp.Function(n)(X[2]) for n in ("V", "w", "rho", "mu")]
vel = [X[0] * Vs, X[1] * Vs, ws]
div = sum(sp.diff(vel[i], X[i]) for i in range(3))
force = []
for i in range(3):
    inertia = rs * sum(vel[j] * sp.diff(vel[i], X[j]) for j in range(3))
    stress = 0
    for j in range(3):
        tau = ms * (sp.diff(vel[i], X[j]) + sp.diff(vel[j], X[i]))
        tau -= sp.Rational(2, 3) * ms * div if i == j else 0
        stress += sp.diff(tau, X[j])
    force.append(inertia - stress + (rs * g_sym if i == 2 else 0))
reduced = rs * ws * Vs.diff(X[2]) + rs * Vs**2 - sp.diff(ms * Vs.diff(X[2]), X[2])
assert sp.simplify(force[0] - X[0] * reduced) == 0
assert sp.simplify(force[1] - X[1] * reduced) == 0
assert sp.simplify(sp.diff(force[2], X[0])) == 0
assert sp.simplify(sp.diff(force[2], X[1])) == 0
mass_div = sum(sp.diff(rs * vel[i], X[i]) for i in range(3))
assert sp.simplify(mass_div - sp.diff(rs * ws, X[2]) - 2 * rs * Vs) == 0

# --- Isothermal flow against an independent shooting calculation ---


def shoot(slope):
    def ode(t, f):
        return [f[1], f[2], -2 * f[0] * f[2] + f[1]**2 - 1]
    run = solve_ivp(ode, (0, 6), [0, 0, slope], rtol=1e-9, atol=1e-11)
    return run.y[1, -1] - 1


shot_slope = brentq(shoot, 1.28, 1.34, xtol=1e-8)
isothermal = cold_start(yinf=1e-9)
assert abs(isothermal.wall[2] / shot_slope - 1) < 1e-3

# --- Heated flow: scaling with strain rate and with pressure ---
base = heat(cold_start())
flows = {1.0: base}
flow = base
for s in (1.4, 2.0, 2.8, 4.0):
    flow = advance(flow, strain=s)
    flows[s] = flow
flows[0.5] = advance(advance(base, strain=0.7), strain=0.5)
strains = np.array([0.5, 1.0, 2.0, 4.0])
heat_heights = np.array([height(flows[s], "heat") for s in strains])
half_heights = np.array([height(flows[s], "half") for s in strains])
rates = np.array([growth(flows[s]) for s in strains])
times = np.array([residence(flows[s]) for s in strains])
assert spread(heat_heights * np.sqrt(strains)) < 3e-3
assert spread(half_heights * np.sqrt(strains)) < 3e-3
assert spread(rates / np.sqrt(strains)) < 3e-3
assert spread(times * strains) < 5e-3
thick_exponent = np.polyfit(np.log(strains), np.log(heat_heights), 1)[0]
flux_exponent = np.polyfit(np.log(strains), np.log(rates), 1)[0]
zeta = np.linspace(0, 10, 400)
collapse = np.max(np.abs(flows[0.5].sol(zeta / np.sqrt(0.5))[[3, 5]]
                         - flows[4.0].sol(zeta / 2)[[3, 5]]))
assert collapse < 5e-3
dense = advance(advance(base, press=1.4), press=2.0)
pressure_exponent = np.log(height(dense, "heat") / heat_heights[1]) / np.log(2)
assert abs(pressure_exponent + 0.5) < 4e-3
overshoot = np.max(base.sol(np.linspace(0, 12, 3000))[1])
assert 1.05 < overshoot < np.sqrt(hot)

# --- Non-dilute mixture with net mass flux into the wall ---
rich = advance(base, suction=mass_AlN / mass_TMAl)
suction_change = growth(rich) / growth(base) - 1
Y_rich = mass_fraction(0.02)
for Y in (0.05, 0.12, 0.2, 0.3, Y_rich):
    rich = advance(rich, yinf=Y)
rich_fast = advance(advance(rich, strain=1.4), strain=2.0)
rich_flux_exp = np.log(growth(rich_fast) / growth(rich)) / np.log(2)
rich_thick_exp = np.log(height(rich_fast, "half") / height(rich, "half")) / np.log(2)
assert abs(rich_flux_exp - 0.5) < 4e-3 and abs(rich_thick_exp + 0.5) < 4e-3

# --- Flux quadrature, without thermal diffusion ---
plain = advance(base, soret=0.0)
z = np.linspace(0, 16, 20001)
s = plain.sol(z)
gamma = gas(plain.case, s[3], s[5])[1]
weight = np.exp(cumulative_trapezoid(s[0] / gamma, z, initial=0)) / gamma
quad_flux = 1 / trapezoid(weight, z)
assert abs(quad_flux / -plain.wall[6] - 1) < 2e-3

# --- Mean residence time from parcel trajectories ---


def parcel(t, q):
    state = base.sol(q[0])
    rho = gas(base.case, state[3], state[5])[0]
    return [state[0] / rho, 2 * state[1], np.exp(-q[1])]


t_end = 200.0
track = solve_ivp(parcel, (0, t_end), [heat_heights[1], 0, 0], method="LSODA",
                  rtol=1e-7, atol=1e-10)
# Late parcels near the wall remain as 1/t**2; their tail is added analytically.
traced_time = track.y[2, -1] + np.exp(-track.y[1, -1]) * t_end
assert abs(traced_time / times[1] - 1) < 3e-3

# --- Two-dimensional species transport over a disk of finite radius ---
nz, n_disk, nr, top = 160, 100, 150, 12.0
dz, dr = top / nz, disk_radius / length_unit / n_disk
zf = np.linspace(0, top, nz + 1)
sf = base.sol(zf)
gf = gas(base.case, sf[3], sf[5])[1]
drift = sf[0] - gf * soret_factor * sf[4] / sf[3]**1.75
Fz = np.zeros((nz + 1, nz))
for k in range(1, nz):
    Fz[k, k-1] = drift[k] / 2 + gf[k] / dz
    Fz[k, k] = drift[k] / 2 - gf[k] / dz
Fz[nz, nz-1] = 2 * gf[nz] / dz
rf = dr * np.arange(nr + 1)
rc = rf[:-1] + dr / 2
carry, spread_r = np.zeros((nr + 1, nr)), np.zeros((nr + 1, nr))
for i in range(1, nr):
    carry[i, i-1] = carry[i, i] = rf[i]**2 / 2
    spread_r[i, i-1], spread_r[i, i] = -rf[i] / dr, rf[i] / dr
carry[nr, nr-1] = rf[nr]**2
carry = np.diff(carry, axis=0) / (rc * dr)[:, None]
spread_r = np.diff(spread_r, axis=0) / (rc * dr)[:, None]
radial_flow = -np.diff(sf[0]) / (2 * dz)
gc = (gf[1:] + gf[:-1]) / 2
first = np.zeros(nz)
first[0] = 2 * gf[0] / dz**2
active = (np.arange(nr) < n_disk).astype(float)
matrix = (sparse.kron(sparse.csr_matrix(np.diff(Fz, axis=0) / dz), sparse.eye(nr))
          + sparse.kron(sparse.diags(radial_flow), sparse.csr_matrix(carry))
          - sparse.kron(sparse.diags(gc), sparse.csr_matrix(spread_r))
          + sparse.kron(sparse.diags(first), sparse.diags(active)))
source = np.zeros((nz, nr))
source[-1] = -(drift[nz] - 2 * gf[nz] / dz) / dz
y2d = spsolve(matrix.tocsc(), source.ravel()).reshape(nz, nr)
disk_flux = 2 * gf[0] / dz * y2d[0, :n_disk]
centre_ratio = disk_flux[0] / -base.wall[6]
inner_spread = spread(disk_flux[:n_disk // 2])
assert abs(centre_ratio - 1) < 0.01 and inner_spread < 0.005
departed = np.abs(disk_flux / disk_flux[0] - 1) > 0.01
uniform_cells = int(np.argmax(departed)) if departed.any() else n_disk
edge_excess = np.mean(disk_flux * rc[:n_disk]) / np.mean(rc[:n_disk]) / disk_flux[0] - 1

# --- Finite gap between inlet and disk ---
L = gap_height / length_unit
cold_gap = cold_start(gap=True, length=L, yinf=1e-9)
cold_slow = np.sqrt(cold_gap.head)
for s in (2.0, 4.0, 8.0, 16.0):
    cold_gap = advance(cold_gap, strain=s)
cold_fast = np.sqrt(cold_gap.head) / 16
assert abs(cold_fast - 1) < 0.02 and abs(cold_fast - 1) < abs(cold_slow - 1)


def gap_exponent(flow):
    faster = advance(flow, strain=1.2 * flow.case["strain"])
    return np.log(height(faster, "heat") / height(flow, "heat")) / np.log(1.2)


wide = heat(cold_start(gap=True, length=L))
wide_exp = gap_exponent(wide)
wide_strain = a_ref * np.sqrt(wide.head / gas(wide.case, 1.0, 1.0)[0])
fast = wide
for s in (2.0, 4.0, 8.0, 16.0):
    fast = advance(fast, strain=s)
fast_exp = gap_exponent(fast)
narrow = heat(cold_start(gap=True, length=L / 5))
narrow_exp = gap_exponent(narrow)
assert abs(fast_exp + 0.5) < 0.05 and abs(narrow_exp + 0.5) > 0.15

# --- Finite surface uptake: velocity set to transport-limited flux over wall density ---
wall_density = gas(base.case, hot, 0.0)[0]
uptake = -base.wall[6] / wall_density
slow_surface = advance(base, resistance=1 / uptake)
slow_fast = advance(advance(slow_surface, strain=1.4), strain=2.0)
surface_exp = np.log(growth(slow_fast) / growth(slow_surface)) / np.log(2)
assert 0.05 < surface_exp < 0.45
thermal_speed = np.sqrt(8 * const.R * T_disk / (np.pi * mass_TMAl))
sticking = uptake * length_unit * a_ref / (thermal_speed / 4)

# --- Other neglected effects for the example ---
carrier = 1 + x_ammonia * (mass_NH3 / mass_H2 - 1)
ammonia = advance(base, carrier=carrier, yinf=mass_fraction(x_precursor, carrier))
heavy = advance(base, diff=0.7)
inlet_speed = a_ref * gap_height
buoyancy = const.g * gap_height * (1 - 1 / hot) / inlet_speed**2
pressure_drop = 0.5 * density_in * (a_ref * disk_radius)**2 / pressure
mach = a_ref * disk_radius / np.sqrt(1.4 * const.R * T_inlet / mass_H2)
T_mean = (T_inlet + T_disk) / 2
number_density = x_precursor * pressure / (const.k * T_mean)
relative_speed = np.sqrt(16 * const.R * T_mean / (np.pi * mass_TMAl))
collisions = (number_density * np.pi * collision_diameter**2 * relative_speed
              * times[1] / a_ref)


def percent(flow):
    return 100 * (growth(flow) / growth(base) - 1)


print(f"Pressure {pressure/const.torr:.0f} Torr; inlet {T_inlet:.0f} K; disk {T_disk:.0f} K")
print(f"TMAl mole fraction {x_precursor:.1e}; mass fraction {base.case['yinf']:.5f}")
print(f"H2 at 300 K: viscosity {viscosity:.2e} Pa s; conductivity {conductivity:.2f} W/(m K)")
print("Temperature exponents: viscosity 0.70, conductivity 0.75, diffusivity 1.75")
print(f"TMAl diffusivity at inlet {diffusivity*1e4:.3f} cm2/s; thermal diffusion factor {soret_factor:.1f}")
print(f"AlN density {density_AlN:.0f} kg/m3; disk radius {disk_radius*100:.1f} cm")
print(f"Pure-hydrogen inlet density {density_in:.5f} kg/m3; kinematic viscosity {nu_in*1e4:.2f} cm2/s")
print(f"Inlet Prandtl number {prandtl:.3f}; Schmidt number {schmidt:.3f}")
print(f"Length sqrt(nu/a) at {a_ref:.0f} 1/s: {length_unit*1000:.3f} mm")
print(f"Isothermal wall slope of V, scaled: shooting {shot_slope:.5f}, solver {isothermal.wall[2]:.5f}")
print("Strain 1/s | 1% thermal height mm | half-composition height mm | growth um/h | residence ms")
for i, s in enumerate(strains):
    print(f"{s*a_ref:6.1f} | {heat_heights[i]*length_unit*1e3:.2f} | "
          f"{half_heights[i]*length_unit*1e3:.2f} | {rates[i]:.4f} | {times[i]/a_ref*1e3:.2f}")
print(f"Scaled heights at reference: thermal {heat_heights[1]:.3f}, composition {half_heights[1]:.3f}")
print(f"Fitted exponents in strain: thickness {thick_exponent:.4f}, flux {flux_exponent:.4f}")
print(f"Largest profile mismatch after rescaling (T/T_inlet or Y/Y_inlet): {collapse:.1e}")
print(f"Thickness exponent in pressure: {pressure_exponent:.4f}")
print(f"Largest V/a in hot layer {overshoot:.3f}; inviscid bound {np.sqrt(hot):.3f}")
print(f"Non-dilute case, mass fraction {Y_rich:.3f}: exponents {rich_thick_exp:.4f}, {rich_flux_exp:.4f}")
print(f"Scaled flux without thermal diffusion: quadrature {quad_flux:.5f}, solver {-plain.wall[6]:.5f}")
print(f"Residence time from trajectories {traced_time/a_ref*1e3:.2f} ms")
print(f"2D centre flux / similarity flux {centre_ratio:.4f}; spread over inner half radius {100*inner_spread:.3f} %")
print(f"2D flux within 1 % of centre out to {uniform_cells*dr*length_unit*100:.2f} cm")
print(f"2D disk-average flux minus centre flux, on this mesh: {100*edge_excess:.2f} %")
print(f"Gap {gap_height*100:.0f} cm, inlet speed {inlet_speed:.2f} m/s, U/L {a_ref:.0f} 1/s")
print(f"Cold gap, strain/(U/L): {cold_slow:.4f} at this speed, {cold_fast:.4f} at 16 times it")
print(f"Hot gap effective strain {wide_strain:.2f} 1/s; growth {growth(wide):.4f} um/h")
print(f"Growth change, finite gap at same U/L: {percent(wide):.2f} %")
print(f"Thermal-height exponent: {gap_height*100:.0f} cm gap {wide_exp:.3f}; at 16 times speed {fast_exp:.3f}")
print(f"Thermal-height exponent: {gap_height*20:.0f} cm gap, same U/L: {narrow_exp:.3f}")
print(f"Growth without thermal diffusion {growth(plain):.4f} um/h; change {percent(plain):.2f} %")
print(f"Growth change, {100*x_ammonia:.0f} % ammonia in carrier mean molar mass only: {percent(ammonia):.2f} %")
print(f"Growth change, diffusivity lower by 30 %: {percent(heavy):.2f} %")
print(f"Growth change, net mass flux into wall: {100*suction_change:.3f} %")
print(f"Sticking probability for uptake equal to transport velocity: {sticking:.2e}")
print(f"At that uptake: growth {growth(slow_surface):.4f} um/h; flux exponent {surface_exp:.3f}")
print(f"Buoyancy/inertia over gap {buoyancy:.3f}; edge Mach number {mach:.2e}")
print(f"Radial pressure variation / pressure {pressure_drop:.2e}")
print(f"Al-carrier collisions with each other per residence time at {T_mean:.0f} K: {collisions:.0f}")
print("finished without a failed check")
```

It prints:

```
Pressure 75 Torr; inlet 300 K; disk 1400 K
TMAl mole fraction 1.0e-04; mass fraction 0.00356
H2 at 300 K: viscosity 8.90e-06 Pa s; conductivity 0.18 W/(m K)
Temperature exponents: viscosity 0.70, conductivity 0.75, diffusivity 1.75
TMAl diffusivity at inlet 3.547 cm2/s; thermal diffusion factor 1.0
AlN density 3260 kg/m3; disk radius 5.0 cm
Pure-hydrogen inlet density 0.00808 kg/m3; kinematic viscosity 11.01 cm2/s
Inlet Prandtl number 0.714; Schmidt number 3.105
Length sqrt(nu/a) at 25 1/s: 6.637 mm
Isothermal wall slope of V, scaled: shooting 1.31194, solver 1.31194
Strain 1/s | 1% thermal height mm | half-composition height mm | growth um/h | residence ms
  12.5 | 41.66 | 13.01 | 0.6243 | 41.79
  25.0 | 29.46 | 9.20 | 0.8829 | 20.90
  50.0 | 20.83 | 6.51 | 1.2487 | 10.45
 100.0 | 14.73 | 4.60 | 1.7659 | 5.22
Scaled heights at reference: thermal 4.439, composition 1.387
Fitted exponents in strain: thickness -0.5000, flux 0.5000
Largest profile mismatch after rescaling (T/T_inlet or Y/Y_inlet): 6.3e-08
Thickness exponent in pressure: -0.5000
Largest V/a in hot layer 1.113; inviscid bound 2.160
Non-dilute case, mass fraction 0.422: exponents -0.5000, 0.5000
Scaled flux without thermal diffusion: quadrature 0.39904, solver 0.39904
Residence time from trajectories 20.90 ms
2D centre flux / similarity flux 0.9993; spread over inner half radius 0.016 %
2D flux within 1 % of centre out to 3.90 cm
2D disk-average flux minus centre flux, on this mesh: 13.85 %
Gap 10 cm, inlet speed 2.50 m/s, U/L 25 1/s
Cold gap, strain/(U/L): 1.0402 at this speed, 1.0096 at 16 times it
Hot gap effective strain 29.41 1/s; growth 0.9544 um/h
Growth change, finite gap at same U/L: 8.09 %
Thermal-height exponent: 10 cm gap -0.473; at 16 times speed -0.493
Thermal-height exponent: 2 cm gap, same U/L: -0.060
Growth without thermal diffusion 1.1973 um/h; change 35.60 %
Growth change, 2 % ammonia in carrier mean molar mass only: 2.60 %
Growth change, diffusivity lower by 30 %: -17.70 %
Growth change, net mass flux into wall: 0.101 %
Sticking probability for uptake equal to transport velocity: 1.42e-03
At that uptake: growth 0.3293 um/h; flux exponent 0.167
Buoyancy/inertia over gap 0.123; edge Mach number 9.50e-04
Radial pressure variation / pressure 6.31e-07
Al-carrier collisions with each other per residence time at 850 K: 1423
finished without a failed check
```
